# Heat-bath T-moves in diffusion Monte Carlo and their size consistency: verification in Python

```python
# Heat-bath T-moves p = tau|v-|/(1+tau V), V = sum|v-|, and size inconsistency of the
# one-move-per-step scheme for M independent one-electron fragments (atomic units).
# Step operator G = exp(-tau H_LA)(1+tau T)(1+tau V)^-1, growth energy e = -ln(lam)/(tau M).
# T = |negative nonlocal elements|; H_LA localizes all elements; H_T = H_LA - T + V.
# Vb = <V>, Wb = <T> per fragment. Claims under test:
#  small tau : e = e_T - tau/2 [<V^2>-<T^2> + (M-1)(Vb^2-Wb^2)]       (H_T ground state)
#  M -> inf  : M(e - e_LA) -> -ln(Wb/Vb)/tau                          (H_LA ground state g)
#              M(e_mix - e_LA) -> sum_j [u_j H_LA T g/u_j T g - u_j H_LA V g/u_j V g],
#              u_j = exp(-j tau H_LA) Psi, j >= 1
#  s = tau M : e -> min_psi <H_LA> + ln[(1+s Vb)/(1+s Wb)]/s
#  one heat-bath draw per electron gives e independent of M.
# Model: electron on 6 octahedral points, hopping t, field F, channels v0, v1, Psi=exp(a z).
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm, eigh, eig, eigvalsh
from scipy.sparse.linalg import eigs, LinearOperator
from scipy.spatial.transform import Rotation
from scipy.special import spherical_in, gammaln
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
t, F, v0, v1, a, tau = 0.5, 1.0, 1.5, 3.0, 0.4, 0.1
print(f"inputs: t={t} F={F} v0={v0} v1={v1} hartree, a={a}, tau={tau} 1/hartree")
pts = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0], [0, 0, -1.0]])

# ---- quadrature elements on a continuous sphere, randomly rotated grids
rng = np.random.default_rng(7)
rot = Rotation.from_quat(rng.normal(size=(40000, 4))).as_matrix()
grids = np.einsum("nij,qj->nqi", rot, pts)
z0 = 0.6
elec = np.array([np.sqrt(1 - z0**2), 0, z0])
kern = (v0 + 3 * v1 * (grids @ elec)) / 6
poly = lambda z: 0.3 + z + 0.25 * (3 * z**2 - 1)
assert np.allclose((kern * poly(grids[..., 2])).sum(1), 0.3 * v0 + v1 * z0, atol=1e-12)
elem = kern * np.exp(a * (grids[..., 2] - z0))
tot, neg = elem.sum(1), np.maximum(-elem, 0).sum(1)
tot_ref = (v0 * spherical_in(0, a) + 3 * v1 * spherical_in(1, a) * z0) * np.exp(-a * z0)
xg, wg = np.polynomial.legendre.leggauss(40)
c_hi = -v0 / (3 * v1)
cg, wg = -1 + (xg + 1) * (c_hi + 1) / 2, wg * (c_hi + 1) / 2
ph = 2 * np.pi * np.arange(64) / 64
zp = cg[:, None] * z0 + np.sqrt(1 - cg**2)[:, None] * np.sqrt(1 - z0**2) * np.cos(ph)
neg_ref = 0.5 * np.sum(wg * -(v0 + 3 * v1 * cg) * np.exp(a * (zp - z0)).mean(1))
for smp, ref in ((tot, tot_ref), (neg, neg_ref)):
    assert abs(smp.mean() - ref) < 4 * smp.std() / np.sqrt(len(smp))
print(f"sphere, electron cos(theta)={z0}, {len(tot)} random rotations")
print(f" sum v: mean {tot.mean():.6f} exact {tot_ref:.6f} spread {tot.std():.1e} hartree")
print(f" sum|v-|: mean {neg.mean():.4f} exact {neg_ref:.4f} spread {neg.std():.3f} hartree")

# ---- one-fragment lattice model
cosm = pts @ pts.T
adj = (np.abs(cosm) < 1e-9).astype(float)
P0, P1 = np.ones((6, 6)) / 6, cosm / 2
assert np.allclose(P0 @ P0, P0) and np.allclose(P1 @ P1, P1) and np.allclose(P0 @ P1, 0)
VNL = v0 * P0 + v1 * P1
Hloc = 4 * t * np.eye(6) - t * adj - F * np.diag(pts[:, 2])
H = Hloc + VNL
psi = np.exp(a * pts[:, 2])
off = VNL - np.diag(np.diag(VNL))
H_LA = Hloc + np.diag(VNL @ psi / psi)
H_T = Hloc + np.diag(np.diag(VNL)) + np.minimum(off, 0) + np.diag(np.maximum(off, 0) @ psi / psi)
T = np.maximum(-off, 0)
V = T @ psi / psi
EL = H @ psi / psi
assert np.allclose(H_T, H_LA - T + np.diag(V))
assert np.allclose(H_T @ psi / psi, EL) and np.allclose(H_LA @ psi / psi, EL)
assert eigvalsh(H_T - H_LA)[0] > -1e-12 and eigvalsh(H_T - H)[0] > -1e-12
def ground(A):
    w, u = eigh(A)
    return w[0], np.abs(u[:, 0])
(e0, _), (eLA, gLA), (eT, gT) = ground(H), ground(H_LA), ground(H_T)
assert eT > e0 > eLA
print(f"V_NL self/adjacent/opposite: {VNL[0,0]:.4f} {VNL[0,1]:.4f} {VNL[0,5]:.4f} hartree")
print("V top/equator/bottom:", np.round(V[[0, 1, 5]], 5), "hartree")
print("E_L top/equator/bottom:", np.round(EL[[0, 1, 5]], 5), "hartree")
print("move probability, M=1:", np.round((tau * V / (1 + tau * V))[[0, 1, 5]], 5))
print(f"e_0={e0:.6f} e_LA={eLA:.6f} e_T={eT:.6f} hartree")
print(f"e_T-e_LA = {eT-eLA:.6f} hartree = {(eT-eLA)*EV:.4f} eV")

# ---- full configuration space, walker matrices from the definition
def full_space(M, dt):
    cfg = list(itertools.product(range(6), repeat=M))
    ix = {c: k for k, c in enumerate(cfg)}
    n = len(cfg)
    Psi = np.array([np.prod(psi[list(c)]) for c in cfg])
    Htot = sum(np.kron(np.kron(np.eye(6**i), H), np.eye(6**(M - 1 - i))) for i in range(M))
    drift, rate = np.zeros((n, n)), np.zeros((M, n, n))
    for k, c in enumerate(cfg):
        for i in range(M):
            for q in range(6):
                if q == c[i]:
                    continue
                j = ix[c[:i] + (q,) + c[i + 1:]]
                ratio = Psi[j] / Psi[k]
                drift[j, k] += t * adj[q, c[i]] * ratio
                rate[i, j, k] = max(-VNL[q, c[i]] * ratio, 0)
    prop = expm(dt * (drift - np.diag(drift.sum(0) + Htot @ Psi / Psi)))
    heat = lambda r: (np.eye(n) + dt * r) / (1 + dt * r.sum(0))
    single, sweep = heat(rate.sum(0)), np.eye(n)
    for i in range(M):
        sweep = heat(rate[i]) @ sweep
    en = lambda P: -np.log(np.abs(eig(prop @ P, right=False)).max()) / (dt * M)
    return en(single), en(sweep), single, Psi, rate.sum(0).sum(0)

# ---- symmetric sector: three layers, occupation basis
U = np.zeros((6, 3)); U[0, 0] = 1; U[1:5, 1] = 0.5; U[5, 2] = 1
h3, T3, V3, E3 = U.T @ H_LA @ U, U.T @ T @ U, V[[0, 1, 5]], EL[[0, 1, 5]]
def scheme(M, dt):
    occ = np.array([(i, j, M - i - j) for i in range(M + 1) for j in range(M + 1 - i)])
    n = len(occ)
    idx = np.zeros((M + 2, M + 2), int)
    idx[occ[:, 0], occ[:, 1]] = np.arange(n)
    def lift(A):
        out = sp.diags(occ @ np.diag(A)).tocsr()
        for p, q in itertools.permutations(range(3), 2):
            if abs(A[p, q]) > 1e-14:
                src = np.nonzero(occ[:, q] > 0)[0]
                new = occ[src].copy(); new[:, q] -= 1; new[:, p] += 1
                val = A[p, q] * np.sqrt(occ[src, q] * new[:, p])
                out = out + sp.csr_matrix((val, (idx[new[:, 0], new[:, 1]], src)), shape=(n, n))
        return out
    def product_state(c):
        lg = -0.5 * gammaln(occ + 1).sum(1) + occ @ np.log(c)
        return np.exp(lg - lg.max())
    Hm, Tm, Vt = lift(h3), lift(T3), occ @ V3
    if n <= 300:
        G = expm(-dt * (Hm.toarray() - M * eLA * np.eye(n))) @ (np.eye(n) + dt * Tm.toarray()) / (1 + dt * Vt)
        w, u = eig(G)
        k = np.argmax(w.real); lam, vec = w[k].real, u[:, k]
    else:
        c = Hm.diagonal().max()
        B = (dt * (c * sp.identity(n) - Hm)).tocsr()   # entrywise non-negative
        x = dt * (c - M * eLA)
        nterm = int(x + 10 * np.sqrt(x) + 25)
        def step(y):
            y = np.ravel(y) / (1 + dt * Vt)
            term = (y + dt * (Tm @ y)) * np.exp(-x)
            acc = term.copy()
            for m in range(1, nterm):
                term = B @ term / m
                acc += term
            return acc
        w, u = eigs(LinearOperator((n, n), matvec=step, dtype=float), k=1, ncv=24,
                    v0=product_state(U.T @ gLA), tol=1e-12)
        lam, vec = w[0].real, u[:, 0]
    walk = (vec / vec[np.argmax(abs(vec))]).real * product_state(U.T @ psi)
    walk /= walk.sum()
    return eLA - np.log(lam) / (dt * M), walk @ (occ @ E3) / M, walk @ (dt * Vt / (1 + dt * Vt))

full = {M: full_space(M, tau) for M in (1, 2, 3)}
for M, r in full.items():
    assert abs(r[0] - scheme(M, tau)[0]) < 1e-10
    assert abs(r[1] - full[1][1]) < 1e-10
    print(f"full space M={M}: e single-move {r[0]:.6f}, per-electron sweep {r[1]:.6f} hartree")
_, _, P2, Psi2, V2 = full[2]
assert np.allclose(P2.sum(0), 1)
flux = P2 * (Psi2**2 * (1 + tau * V2))
assert np.allclose(flux, flux.T, atol=1e-12)
bad = P2 * Psi2**2
assert np.abs(bad - bad.T).max() > 1e-3
assert abs(full_space(2, 1e-3)[1] - eT) < 0.02 * abs(full[2][1] - eT)

# ---- small-tau slope
Vb, Wb = gT @ (V * gT), gT @ T @ gT
c1, cM = gT @ (V**2 * gT) - gT @ T @ T @ gT, Vb**2 - Wb**2
print(f"H_T state: Vb={Vb:.5f} Wb={Wb:.5f} hartree")
print(f" <V2>-<T2>={c1:.5f} Vb2-Wb2={cM:.5f} hartree^2")
for M in (1, 2, 5, 10):
    d = lambda dt: (scheme(M, dt)[0] - eT) / dt
    num, form = 2 * d(5e-4) - d(1e-3), -0.5 * (c1 + (M - 1) * cM)
    assert abs(num / form - 1) < 2e-3
    print(f" de/dtau M={M}: numeric {num:.5f} formula {form:.5f} hartree^2")
size = lambda dt: (full_space(3, dt)[0] - full_space(1, dt)[0]) / dt
size_slope = 2 * size(5e-4) - size(1e-3)
assert abs(size_slope / (-cM) - 1) < 2e-3
rise = full[3][0] - full[1][0]
assert rise > 1e-6 and size_slope < 0   # higher orders reverse the sign at the working tau
print(f" full space d[e(3)-e(1)]/dtau: {size_slope:.5f}, formula {-cM:.5f} hartree^2")
print(f" e(3)-e(1) at tau={tau}: {rise:.6f}, first order {-cM*tau:.6f} hartree")

# ---- fixed tau, growing M
VL, WL = gLA @ (V * gLA), gLA @ T @ gLA
Dinf = -np.log(WL / VL) / tau
one_step, left, Dmix = expm(-tau * (H_LA - eLA * np.eye(6))), psi.copy(), 0.0
for _ in range(400):
    left = one_step @ left
    hl = H_LA @ left
    Dmix += hl @ T @ gLA / (left @ T @ gLA) - hl @ (V * gLA) / (left @ (V * gLA))
print(f"H_LA state: Vb={VL:.5f} Wb={WL:.5f} hartree, M*=1/(tau Vb)={1/(tau*VL):.2f}")
print("M, e growth, e mixed, M(e-e_LA) [hartree], moves/step, moves/electron")
res = {}
for M in (1, 2, 5, 10, 20, 40, 80, 160):
    res[M] = e, em, mv = scheme(M, tau)
    assert mv < 1
    print(f" {M:3d} {e:.6f} {em:.6f} {M*(e-eLA):.5f} {mv:.4f} {mv/M:.5f}")
rich = lambda f1, f2, f4: (8 * f4 - 6 * f2 + f1) / 3
# the reciprocal of the total gap is nearly linear in 1/M, so it is the extrapolated quantity
Dex, Dmex = [1 / rich(*[1 / (M * (res[M][k] - eLA)) for M in (40, 80, 160)]) for k in (0, 1)]
print(f"limit M(e-e_LA): extrapolated {Dex:.5f}, formula {Dinf:.5f} hartree")
print(f"limit M(e_mix-e_LA): extrapolated {Dmex:.5f}, formula {Dmix:.5f} hartree")
assert abs(Dex / Dinf - 1) < 1e-2
assert abs(Dmex / Dmix - 1) < 1e-2
assert res[160][0] < e0
gap = res[160][0] - res[1][0]
assert gap < -1e-3
print(f"e(160)-e(1) = {gap:.6f} hartree = {gap*EV:.4f} eV per fragment")

# ---- fixed s = tau M
def mean_field(s):
    def f(p):
        y = np.array([p[0], 1.0, p[1]]); y /= np.linalg.norm(y)
        return y @ h3 @ y + np.log((1 + s * y @ (V3 * y)) / (1 + s * y @ T3 @ y)) / s
    return minimize(f, [0.7, 0.5], method="Nelder-Mead",
                    options=dict(xatol=1e-9, fatol=1e-14, maxiter=4000)).fun
assert abs(mean_field(1e-5) - eT) < 1e-5 and abs(mean_field(1e5) - eLA) < 1e-5
for s, sizes in ((2.0, (20, 40, 80)), (4.0, (40, 80, 160))):
    es = [scheme(M, s / M)[0] for M in sizes]
    ex, mf = rich(*es), mean_field(s)
    print(f"s={s} 1/hartree, M={sizes}: e={es[0]:.6f} {es[1]:.6f} {es[2]:.6f} hartree")
    print(f" extrapolated {ex:.6f}, product-state formula {mf:.6f} hartree")
    assert abs(ex - mf) < 5e-5
print("no test failed")
```

Output:

```
inputs: t=0.5 F=1.0 v0=1.5 v1=3.0 hartree, a=0.4, tau=0.1 1/hartree
sphere, electron cos(theta)=0.6, 40000 random rotations
 sum v: mean 1.787161 exact 1.787146 spread 3.9e-03 hartree
 sum|v-|: mean 1.0475 exact 1.0467 spread 0.143 hartree
V_NL self/adjacent/opposite: 1.7500 0.2500 -1.2500 hartree
V top/equator/bottom: [0.56166 1.25    2.78193] hartree
E_L top/equator/bottom: [1.51802 1.45946 0.47625] hartree
move probability, M=1: [0.05318 0.11111 0.21765]
e_0=1.395475 e_LA=1.382045 e_T=1.400893 hartree
e_T-e_LA = 0.018848 hartree = 0.5129 eV
full space M=1: e single-move 1.393280, per-electron sweep 1.393280 hartree
full space M=2: e single-move 1.393478, per-electron sweep 1.393280 hartree
full space M=3: e single-move 1.393555, per-electron sweep 1.393280 hartree
H_T state: Vb=1.17050 Wb=1.16366 hartree
 <V2>-<T2>=0.17144 Vb2-Wb2=0.01598 hartree^2
 de/dtau M=1: numeric -0.08572 formula -0.08572 hartree^2
 de/dtau M=2: numeric -0.09371 formula -0.09371 hartree^2
 de/dtau M=5: numeric -0.11768 formula -0.11768 hartree^2
 de/dtau M=10: numeric -0.15763 formula -0.15764 hartree^2
 full space d[e(3)-e(1)]/dtau: -0.01598, formula -0.01598 hartree^2
 e(3)-e(1) at tau=0.1: 0.000276, first order -0.001598 hartree
H_LA state: Vb=1.27315 Wb=1.22160 hartree, M*=1/(tau Vb)=7.85
M, e growth, e mixed, M(e-e_LA) [hartree], moves/step, moves/electron
   1 1.393280 1.392201 0.01123 0.1021 0.10205
   2 1.393478 1.392382 0.02287 0.1855 0.09274
   5 1.393481 1.392382 0.05718 0.3639 0.07278
  10 1.392719 1.391687 0.10674 0.5351 0.05351
  20 1.390897 1.390032 0.17704 0.6989 0.03494
  40 1.388378 1.387752 0.25332 0.8239 0.02060
  80 1.386005 1.385610 0.31676 0.9040 0.01130
 160 1.384293 1.384067 0.35961 0.9498 0.00594
limit M(e-e_LA): extrapolated 0.41367, formula 0.41329 hartree
limit M(e_mix-e_LA): extrapolated 0.37194, formula 0.37160 hartree
e(160)-e(1) = -0.008987 hartree = -0.2445 eV per fragment
s=2.0 1/hartree, M=(20, 40, 80): e=1.390897 1.391495 1.391787 hartree
 extrapolated 1.392075, product-state formula 1.392075 hartree
s=4.0 1/hartree, M=(40, 80, 160): e=1.388378 1.388604 1.388715 hartree
 extrapolated 1.388824, product-state formula 1.388824 hartree
no test failed
```
